# Debugging a numerical check: Valence state interaction and the spin-orbit splitting of thallium 6p

```python
# Spin-orbit state interaction (SI) among valence states versus the exact np splitting.
# Model: frozen central potential V(r), point nucleus, ZORA, Hartree atomic units, c = 1/alpha.
# K = 1/M = 1/(1+(E-V)/2c^2); E=0 in K is ZORA, self-consistent E is the Dirac large component.
# H(g) = H0 + g*xi, xi = K'/r, g = eigenvalue of l.s (-1 for p1/2, +1/2 for p3/2).
# Claims: valence SI gives 1.5*zeta, zeta=<P0|xi|P0>; exact Delta = int_{-1}^{1/2} <Pg|xi|Pg> dg
# = 1.5 zeta - 0.75 E2 + 1.125 E3 - ...; hydrogenic 2p shortfall -> (49/144)(Z alpha)^2;
# P ~ r^gamma with gamma^2 = 3+2g-(Z alpha)^2; the shortfall is small for Al, large for Tl.
import numpy as np, sympy as sy
import scipy.sparse as sp
from scipy.linalg import eigh
from scipy.interpolate import BSpline
from scipy.constants import alpha, physical_constants as pc
from numpy.polynomial import legendre as lg, Polynomial
from pyscf.dft import libxc

c = 1/alpha
CM = pc['hartree-inverse meter relationship'][0]/100
EV = pc['Hartree energy in eV'][0]

# ---- B-spline basis and Gauss-Legendre grid
deg, nint, nq, rmin, rmax = 7, 130, 14, 1e-8, 60.0
brk = np.r_[0.0, np.geomspace(rmin, rmax, nint)]
brk[-1] = rmax
knots = np.r_[[0.0]*deg, brk, [rmax]*deg]
spl = BSpline(knots, np.eye(nint+deg)[:, 1:-1], deg)
t, wt = lg.leggauss(nq)
half = np.diff(brk)/2
r = (brk[:-1, None] + half[:, None]*(t+1)).ravel()
w = (half[:, None]*wt).ravel()
B, D = sp.csr_matrix(spl(r)), sp.csr_matrix(spl(r, nu=1))
A = (sp.diags(1/r) @ B).tocsr()
G = (D-A).tocsr()
def mat(X, f, Y): return (X.T @ (sp.diags(w*f) @ Y)).toarray()
S, R = mat(B, np.ones_like(r), B), mat(B, r, B)
nb = S.shape[0]
Imat = lg.legval(t, lg.legint(np.eye(nq), lbnd=-1)).T @ np.linalg.inv(lg.legvander(t, nq-1))
def cumint(f):
    f = f.reshape(nint, nq)
    tot = (f @ wt)*half
    return ((f @ Imat.T)*half[:, None] + (np.cumsum(tot)-tot)[:, None]).ravel()
def hartree(n): return cumint(n)/r + (w @ (n/r) - cumint(n/r))
def ops(V, E=0.0):
    x = (E-V)/(2*c*c)
    K, Km1 = 1/(1+x), -x/(1+x)
    DA = mat(D, Km1, A)
    xi = -(DA + DA.T - mat(A, Km1, A))   # K'/r integrated by parts
    return 0.5*mat(G, K, G) + mat(B, V, B), 0.5*mat(A, K, A), xi
def solve(H, Z, n):
    Y = eigh(S, H + Z*Z*S, subset_by_index=[nb-n, nb-1])[1][:, ::-1]   # shift-invert
    Y = Y/np.sqrt(np.einsum('in,in->n', Y, S @ Y))
    return np.einsum('in,in->n', Y, H @ Y), Y
def plevel(H0, xi, g, Z, n):
    E, Y = solve(H0 + g*xi, Z, n-1)
    return E[-1], Y[:, -1]
def dirac(V, g, Z, n, E):
    for _ in range(40):
        h, cen, xi = ops(V, E)
        En = plevel(h + 2*cen, xi, g, Z, n)[0]
        if abs(En-E) < 1e-11*max(1, abs(E)): return En
        E = En
    raise AssertionError('Dirac iteration')
def series(H0, xi, E0, c0):
    zeta, s = c0 @ xi @ c0, S @ c0
    Mx = np.block([[H0-E0*S, s[:, None]], [s[None, :], np.zeros((1, 1))]])
    c1 = np.linalg.solve(Mx, np.r_[-(xi @ c0 - zeta*s), 0])[:nb]
    return zeta, c0 @ xi @ c1, c1 @ (xi - zeta*S) @ c1, c1
def scf(Z, shells, s=None):
    if s is None:   # rough starting screening only
        s = (Z-0.5)*(1-1/(1+0.5*r*Z**(1/3)/0.9)**2)
    xs, fs = [], []
    for it in range(200):
        V = (s-Z)/r
        h, cen, xi = ops(V)
        n, eig = np.zeros_like(r), {}
        for (l, g), occ in shells.items():
            E, Y = solve(h + l*(l+1)*cen + g*xi, Z, len(occ))
            n += (B @ Y)**2 @ np.array(occ, float)
            eig[(l, g)] = E
        vxc = np.ravel(libxc.eval_xc('LDA,VWN', n/(4*np.pi*r*r), spin=0, deriv=1)[1][0])
        f = r*(hartree(n) + vxc) - s
        if abs(f).max() < 1e-7:
            assert abs(w @ n - (Z-0.5)) < 1e-8
            return V, s, eig
        xs, fs = (xs+[s])[-8:], (fs+[f])[-8:]
        if it < 10:
            s = s + 0.25*f
        else:
            dX, dF = np.array(xs[:-1]).T - s[:, None], np.array(fs[:-1]).T - f[:, None]
            th = np.linalg.lstsq(dF, -f, rcond=1e-10)[0]
            s = s + dX @ th + 0.4*(f + dF @ th)
    raise AssertionError('SCF not converged')

# ---- angular part by explicit matrices
Lp, Lz = np.sqrt(2)*np.diag([1., 1.], 1), np.diag([1., 0., -1.])
Sp, Sz = np.diag([1.], 1), np.diag([.5, -.5])
ls = np.linalg.eigvalsh(np.kron(Lz, Sz) + 0.5*(np.kron(Lp, Sp.T) + np.kron(Lp.T, Sp)))
assert np.allclose(ls, [-1]*2 + [.5]*4)
print('l.s eigenvalues for l=1:', np.round(ls, 6))
# ---- Hartree routine against the analytic 1s result
assert abs(r*hartree(4*r*r*np.exp(-2*r)) - (1-np.exp(-2*r)*(1+r))).max() < 1e-10
# ---- hydrogenic Z=81: operator split and analytic energies
Z = 81; V = -Z/r; a = Z/(2*c*c)
h, cen, xi = ops(V); H0 = h + 2*cen
xid = mat(B, a/(r+a)**2/r, B)
assert abs(xi-xid).max() < 1e-9*abs(xid).max()
for kap, g in ((1, -1.0), (-2, 0.5)):
    U = (D + kap*A).tocsr()
    Hk = 0.5*mat(U, r/(r+a), U) + mat(B, V, B)
    assert abs(Hk-(H0+g*xi)).max() < 1e-10*abs(Hk).max()
    for n in (2, 3):
        x = Z*alpha
        ED = c*c*((1+(x/(n-abs(kap)+np.sqrt(kap*kap-x*x)))**2)**-0.5-1)
        Ez = plevel(H0, xi, g, Z, n)[0]
        assert abs(Ez/(2*c*c*ED/(2*c*c+ED))-1) < 1e-7
        assert abs(dirac(V, g, Z, n, Ez)/ED-1) < 1e-7
# ---- closed form for hydrogenic 2p
q = sy.symbols('q', positive=True)
P0 = q**2*sy.exp(-q/2)/sy.sqrt(24); F = -1/q + sy.log(q)/3 + q/12; P1 = F*P0
src = q**-3 - sy.Rational(1, 24)
assert sy.simplify(-sy.diff(P1, q, 2)/2 + (1/q**2-1/q+sy.Rational(1, 8))*P1 + src*P0) == 0
e2 = -sy.integrate(sy.expand(P0**2*sy.diff(F, q)**2), (q, 0, sy.oo))/2
assert e2 == -sy.Rational(49, 864)
lead = float(-e2*12/2)   # -0.75*E2/(1.5*zeta) with xi=alpha^2/(2r^3), <r^-3>=1/24
Z = 2; h, cen, xi = ops(-Z/r); H0 = h + 2*cen
E0, c0 = plevel(H0, xi, 0, Z, 2); zeta, E2, E3, c1 = series(H0, xi, E0, c0)
Dl = plevel(H0, xi, .5, Z, 2)[0] - plevel(H0, xi, -1, Z, 2)[0]
num = (Dl-1.5*zeta)/Dl/(Z*alpha)**2
assert abs(num/lead-1) < 1e-2 and abs(-E2/(2*zeta)/(Z*alpha)**2/lead-1) < 1e-2
print(f'hydrogenic 2p: E2 for r^-3 = {e2} a.u.; shortfall/(Z alpha)^2 limit {lead:.4f}, Z=2 numeric {num:.4f}')

# ---- group 13, scalar-ZORA LDA transition state, frozen potential
conf = {'B': (5, [[2]*2, [.5]]), 'Al': (13, [[2]*3, [6, .5]]),
        'Ga': (31, [[2]*4, [6]*2+[.5], [10]]), 'In': (49, [[2]*5, [6]*3+[.5], [10]*2]),
        'Tl': (81, [[2]*6, [6]*4+[.5], [10]*3, [14]])}
print(f'alpha = {alpha:.9f}; 1 hartree = {CM:.2f} cm^-1 = {EV:.5f} eV')
print('atom (Z alpha)^2  E0/hartree  SI/cm^-1  exact/cm^-1  shortfall/%  shortfall/(Z alpha)^2')
short = []
for name, (Z, occ) in conf.items():
    V, scr, _ = scf(Z, {(l, 0.0): o for l, o in enumerate(occ)})
    n = len(occ[1])+1
    h, cen, xi = ops(V); H0 = h + 2*cen
    E0, c0 = plevel(H0, xi, 0, Z, n); zeta, E2, E3, c1 = series(H0, xi, E0, c0)
    (Ea, ca), (Eb, cb) = plevel(H0, xi, -1, Z, n), plevel(H0, xi, .5, Z, n)
    Dl = Eb-Ea; short.append(1-1.5*zeta/Dl); x2 = (Z*alpha)**2
    print(f'{name} {x2:.5f} {E0:.5f} {1.5*zeta*CM:.2f} {Dl*CM:.2f} {100*short[-1]:.3f} {short[-1]/x2:.3f}')
assert np.all(np.diff(short) > 0) and 0 < short[1] < 0.01 and short[-1] > 0.05

# ---- thallium 6p in detail (variables hold Tl from the last pass)
gs = 0.3*np.cos(np.pi*(np.arange(13)+.5)/13)
lev = [plevel(H0, xi, g, Z, n) for g in gs]
ce = Polynomial.fit(gs, [e for e, _ in lev], 10).convert().coef
cr = Polynomial.fit(gs, [v @ R @ v for _, v in lev], 10).convert().coef
assert abs(ce[1]/zeta-1) < 1e-6 and abs(ce[2]/E2-1) < 1e-4 and abs(ce[3]/E3-1) < 2e-3
drdg = 2*c1 @ R @ c0
assert abs(cr[1]/drdg-1) < 1e-4 and E2 < 0
tg, wg = lg.leggauss(12); HF = 0
for tt, ww in zip(tg, wg):
    v = plevel(H0, xi, -.25+.75*tt, Z, n)[1]; HF += .75*ww*(v @ xi @ v)
assert abs(HF/Dl-1) < 1e-6
print('Tl 6p, hartree unless stated')
print(f'E0 {E0:.6f}  E(p1/2) {Ea:.6f}  E(p3/2) {Eb:.6f}')
print(f'SI levels: p1/2 {E0-zeta:.6f}  p3/2 {E0+zeta/2:.6f}')
print(f'zeta(-1) {ca@xi@ca:.6f}  zeta(0) {zeta:.6f}  zeta(1/2) {cb@xi@cb:.6f}')
print(f'E2 {E2:.6f} (fit {ce[2]:.6f})  E3 {E3:.6f} (fit {ce[3]:.6f})  E4 fit {ce[4]:.6f}')
d1 = 1.5*zeta; d2 = d1-.75*E2; d3 = d2+1.125*E3
print(f'splitting: order1 {d1:.6f} order2 {d2:.6f} order3 {d3:.6f} exact {Dl:.6f} HF integral {HF:.6f}')
print(f'main: SI {d1*CM:.0f} cm^-1, exact ZORA {Dl*CM:.0f} cm^-1 ({Dl*EV:.3f} eV), missing {(Dl-d1)*CM:.0f} cm^-1')
assert abs(d3-Dl) < abs(d2-Dl) < abs(d1-Dl)
print(f'Lande ratio {(E0-Ea)/(Eb-E0):.4f}; centre shift {(Ea+2*Eb)/3-E0:.6f}, E2/2 {E2/2:.6f}')
DD = dirac(V, .5, Z, n, Eb) - dirac(V, -1., Z, n, Ea)
assert abs(DD/Dl-1) < 5e-3
print(f'Dirac splitting in same V {DD:.6f} = {DD*CM:.0f} cm^-1')
ra, r0, rb = (v @ R @ v for v in (ca, c0, cb))
assert ra < r0 < rb
print(f'<r>/bohr: p1/2 {ra:.4f} scalar {r0:.4f} p3/2 {rb:.4f}; d<r>/dg {drdg:.4f}')
print(f'1-overlap^2: scalar-p1/2 {1-(ca@S@c0)**2:.5f} scalar-p3/2 {1-(cb@S@c0)**2:.5f} p1/2-p3/2 {1-(ca@S@cb)**2:.5f}')
rt = 1e-5
for g, v in ((-1, ca), (0, c0), (.5, cb)):
    ld, gam = rt*(spl(rt, nu=1) @ v)/(spl(rt) @ v), np.sqrt(3+2*g-x2)
    assert abs(ld-gam) < 5e-3   # next term of the Frobenius series is O(r/a) ~ 3e-3
    print(f'g={g}: gamma {gam:.4f}, r P\'/P at {rt} bohr {ld:.4f}')
gst = -(3-x2)/2
assert np.linalg.eigvalsh(H0-1.25*xi+Z*Z*S)[0] > 0 > np.linalg.eigvalsh(H0-1.45*xi+Z*Z*S)[0]
print(f'critical g* {gst:.4f}; a = Z/(2c^2) {Z/(2*c*c):.3e} bohr')
# sum over states and SI in growing spaces
mu, Y = eigh(S, H0+Z*Z*S); mu, Y = mu[::-1], Y[:, ::-1]
En = np.where(mu > 0, 1/np.maximum(mu, 1e-300)-Z*Z, np.inf)
k = np.arange(nb); v0 = n-2
den = mu*(E0+Z*Z)-1; den[v0] = np.inf
term = (Y.T @ xi @ c0)**2/den
assert abs(term.sum()/E2-1) < 1e-6
bound = (k > v0) & (En < 0)
print('E2 core terms 2p..5p:', np.round(term[:v0], 6), f'sum {term[:v0].sum():.6f}')
print('core energies 2p..5p:', np.round(En[:v0], 3))
print(f'E2 bound virtuals ({bound.sum()} states) {term[bound].sum():.6f}; continuum {term[En>0].sum():.6f}')
def si(mask):
    Ys, root, out = Y[:, mask], int(mask[:v0].sum()), []
    for g in (-1, .5):
        H = H0+g*xi
        u = Ys @ eigh(Ys.T @ S @ Ys, Ys.T @ (H+Z*Z*S) @ Ys)[1][:, ::-1][:, root]
        out.append((u @ H @ u)/(u @ S @ u))
    return out[1]-out[0]
spaces = [('6p only', k == v0), ('6p + bound virtuals', (k == v0) | bound), ('2p..6p', k <= v0),
          ('6p + all virtuals', k >= v0)] + \
         [(f'all p with E<{e:g} hartree', En < e) for e in (1e1, 1e2, 1e3, 1e4, 1e5)] + [('complete', k >= 0)]
res = {}
for lab, m in spaces:
    res[lab] = si(m)
    print(f'SI space {lab} ({m.sum()}): {res[lab]:.6f} hartree, error {100*(res[lab]/Dl-1):.2f} %')
assert abs(res['6p only']/d1-1) < 1e-6 and abs(res['complete']/Dl-1) < 1e-6
assert Dl-res['6p + bound virtuals'] > 0.5*(Dl-d1)
assert res['2p..6p'] < d1 and res['6p + all virtuals'] > Dl
# many-electron second order (occupied->empty singles) against finite differences
e9, C9 = solve(H0, Z, 9); X9 = C9.T @ xi @ C9; hh = 0.02; mb = {}
for no in (4, 5):
    mb[no] = sum(X9[i, j]**2/(e9[i]-e9[j]) for i in range(no) for j in range(no, 9))
    tot = [np.linalg.eigvalsh(np.diag(e9)+g*X9)[:no].sum() for g in (-hh, 0, hh)]
    assert abs((tot[0]-2*tot[1]+tot[2])/(2*hh*hh)/mb[no]-1) < 1e-3
assert abs((mb[5]-mb[4])/term[:9].sum()-1) < 1e-5
print(f'9-state second order: ion {mb[4]:.6f} atom {mb[5]:.6f} difference {mb[5]-mb[4]:.6f}')
# j-resolved self-consistent ZORA transition states
ej = {}
for gv in (-1.0, 0.5):
    sh = {(0, 0.0): occ[0]}
    for l in (1, 2, 3):
        full = [o for o in occ[l] if o > 1]
        sh[(l, -(l+1)/2)] = [2*l]*len(full); sh[(l, l/2)] = [2*l+2]*len(full)
    sh[(1, gv)] = sh[(1, gv)] + [0.5]
    ej[gv] = scf(Z, sh, scr.copy())[2][(1, gv)][-1]
Ds = ej[.5]-ej[-1.]
print(f'j-resolved SCF: p1/2 {ej[-1.]:.6f} p3/2 {ej[.5]:.6f} hartree')
print(f'j-resolved SCF splitting {Ds:.6f} hartree = {Ds*CM:.0f} cm^-1 = {Ds*EV:.3f} eV')
print('PASS')
```

Output of this version:

```
l.s eigenvalues for l=1: [-1.  -1.   0.5  0.5  0.5  0.5]
Traceback (most recent call last):
  File "check.py", line 105, in <module>
    assert abs(xi-xid).max() < 1e-9*abs(xid).max()
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The physics was right; the fault was rounding in the program's spin-orbit matrix, which was integrated by parts with K−1 everywhere. Near the nucleus K−1 tends to −1, so terms of size about 1e9 had to cancel down to about 1e2, and the rounding noise exceeded the allowed 1e-9 of the largest element. Each element may use K or K−1, since the integral of (BiBj/r)′ vanishes, so the program now takes K for inner splines (mean K below 1/2) and K−1 for the rest; the test keeps 1e-9 but is stricter, now applied to every element scaled by its diagonals. As a precaution not prompted by this failure, the SCF convergence test is now density-weighted (threshold 1e-7 as before, looser in the empty tail) and the mixing fit is damped at large r, so that the density cutoff of the LDA routine in the tail cannot stall it.

Diff:

```diff
@@ -31,4 +31,5 @@
 A = (sp.diags(1/r) @ B).tocsr()
 G = (D-A).tocsr()
+B2T = B.multiply(B).T.tocsr()
 def mat(X, f, Y): return (X.T @ (sp.diags(w*f) @ Y)).toarray()
 S, R = mat(B, np.ones_like(r), B), mat(B, r, B)
@@ -43,7 +44,12 @@
     x = (E-V)/(2*c*c)
     K, Km1 = 1/(1+x), -x/(1+x)
-    DA = mat(D, Km1, A)
-    xi = -(DA + DA.T - mat(A, Km1, A))   # K'/r integrated by parts
-    return 0.5*mat(G, K, G) + mat(B, V, B), 0.5*mat(A, K, A), xi
+    # xi_ij = -int (K - const)(Bi Bj/r)' dr for any constant. The constant is 0 where K is small
+    # (near the nucleus) and 1 elsewhere, which avoids cancellation of large terms.
+    AK = mat(A, K, A)
+    DA = mat(D, K, A); xi_in = -(DA + DA.T - AK)
+    DA = mat(D, Km1, A); xi_out = -(DA + DA.T - mat(A, Km1, A))
+    inner = (B2T @ (w*K))/np.diag(S) < 0.5
+    xi = np.where(np.outer(inner, inner), xi_in, xi_out)
+    return 0.5*mat(G, K, G) + mat(B, V, B), 0.5*AK, xi
 def solve(H, Z, n):
     Y = eigh(S, H + Z*Z*S, subset_by_index=[nb-n, nb-1])[1][:, ::-1]   # shift-invert
@@ -68,5 +74,5 @@
     if s is None:   # rough starting screening only
         s = (Z-0.5)*(1-1/(1+0.5*r*Z**(1/3)/0.9)**2)
-    xs, fs = [], []
+    xs, fs, damp = [], [], np.exp(-r/3)
     for it in range(200):
         V = (s-Z)/r
@@ -79,5 +85,5 @@
         vxc = np.ravel(libxc.eval_xc('LDA,VWN', n/(4*np.pi*r*r), spin=0, deriv=1)[1][0])
         f = r*(hartree(n) + vxc) - s
-        if abs(f).max() < 1e-7:
+        if np.sqrt(w @ (n*f*f)) < 1e-7:   # density-weighted residual of r*V
             assert abs(w @ n - (Z-0.5)) < 1e-8
             return V, s, eig
@@ -87,5 +93,5 @@
         else:
             dX, dF = np.array(xs[:-1]).T - s[:, None], np.array(fs[:-1]).T - f[:, None]
-            th = np.linalg.lstsq(dF, -f, rcond=1e-10)[0]
+            th = np.linalg.lstsq(dF*damp[:, None], -f*damp, rcond=1e-10)[0]
             s = s + dX @ th + 0.4*(f + dF @ th)
     raise AssertionError('SCF not converged')
@@ -103,5 +109,6 @@
 h, cen, xi = ops(V); H0 = h + 2*cen
 xid = mat(B, a/(r+a)**2/r, B)
-assert abs(xi-xid).max() < 1e-9*abs(xid).max()
+dg = np.sqrt(np.diag(xid))
+assert (abs(xi-xid)/np.outer(dg, dg)).max() < 1e-9
 for kap, g in ((1, -1.0), (-2, 0.5)):
     U = (D + kap*A).tocsr()
@@ -118,5 +125,6 @@
 P0 = q**2*sy.exp(-q/2)/sy.sqrt(24); F = -1/q + sy.log(q)/3 + q/12; P1 = F*P0
 src = q**-3 - sy.Rational(1, 24)
-assert sy.simplify(-sy.diff(P1, q, 2)/2 + (1/q**2-1/q+sy.Rational(1, 8))*P1 + src*P0) == 0
+resid = -sy.diff(P1, q, 2)/2 + (1/q**2-1/q+sy.Rational(1, 8))*P1 + src*P0
+assert sy.simplify(sy.expand(resid)) == 0
 e2 = -sy.integrate(sy.expand(P0**2*sy.diff(F, q)**2), (q, 0, sy.oo))/2
 assert e2 == -sy.Rational(49, 864)
```

Output now:

```
l.s eigenvalues for l=1: [-1.  -1.   0.5  0.5  0.5  0.5]
hydrogenic 2p: E2 for r^-3 = -49/864 a.u.; shortfall/(Z alpha)^2 limit 0.3403, Z=2 numeric 0.3402
alpha = 0.007297353; 1 hartree = 219474.63 cm^-1 = 27.21139 eV
atom (Z alpha)^2  E0/hartree  SI/cm^-1  exact/cm^-1  shortfall/%  shortfall/(Z alpha)^2
B 0.00133 -0.30102 32.94 32.95 0.046 0.342
Al 0.00900 -0.21231 167.28 167.82 0.320 0.355
Ga 0.05117 -0.21373 1181.70 1207.00 2.096 0.410
In 0.12786 -0.20342 2916.12 3089.36 5.608 0.439
Tl 0.34938 -0.19667 8577.33 10443.18 17.867 0.511
Tl 6p, hartree unless stated
E0 -0.196668  E(p1/2) -0.232589  E(p3/2) -0.185007
SI levels: p1/2 -0.222722  p3/2 -0.183641
zeta(-1) 0.052392  zeta(0) 0.026054  zeta(1/2) 0.020952
E2 -0.006325 (fit -0.006325)  E3 0.002045 (fit 0.002045)  E4 fit -0.000789
splitting: order1 0.039081 order2 0.043825 order3 0.046125 exact 0.047583 HF integral 0.047583
main: SI 8577 cm^-1, exact ZORA 10443 cm^-1 (1.295 eV), missing 1866 cm^-1
Lande ratio 3.0805; centre shift -0.004200, E2/2 -0.003162
Dirac splitting in same V 0.047578 = 10442 cm^-1
<r>/bohr: p1/2 3.1329 scalar 3.4438 p3/2 3.5671; d<r>/dg 0.2611
1-overlap^2: scalar-p1/2 0.01960 scalar-p3/2 0.00275 p1/2-p3/2 0.03667
g=-1: gamma 0.8066, r P'/P at 1e-05 bohr 0.8092
g=0: gamma 1.6281, r P'/P at 1e-05 bohr 1.6284
g=0.5: gamma 1.9107, r P'/P at 1e-05 bohr 1.9102
critical g* -1.3253; a = Z/(2c^2) 2.157e-03 bohr
E2 core terms 2p..5p: [0.00212  0.002228 0.002725 0.004047] sum 0.011121
core energies 2p..5p: [-490.447 -111.752  -22.551   -2.927]
E2 bound virtuals (3 states) -0.000560; continuum -0.016885
SI space 6p only (1): 0.039081 hartree, error -17.87 %
SI space 6p + bound virtuals (4): 0.039425 hartree, error -17.14 %
SI space 2p..6p (5): 0.034823 hartree, error -26.82 %
SI space 6p + all virtuals (131): 0.092885 hartree, error 95.21 %
SI space all p with E<10 hartree (27): 0.036274 hartree, error -23.77 %
SI space all p with E<100 hartree (32): 0.037915 hartree, error -20.32 %
SI space all p with E<1000 hartree (38): 0.040750 hartree, error -14.36 %
SI space all p with E<10000 hartree (44): 0.043932 hartree, error -7.67 %
SI space all p with E<100000 hartree (50): 0.046300 hartree, error -2.70 %
SI space complete (135): 0.047583 hartree, error 0.00 %
9-state second order: ion -0.012921 atom -0.002448 difference 0.010473
j-resolved SCF: p1/2 -0.226575 p3/2 -0.187298 hartree
j-resolved SCF splitting 0.039277 hartree = 8620 cm^-1 = 1.069 eV
PASS
```
